Smallest model for the intrinsic temperature limit of a drift region?

I am looking at the silicon drift layer of a 6.5 kV device, uniformly doped with donors at N = 10¹³ cm⁻³. Its intrinsic temperature limit Tᵢ is defined by nᵢ(Tᵢ) = N, which gives

Tᵢ = Eg(Tᵢ) / [2k ln(√(Nc·Nv)/N)].

Tᵢ stands on both sides of this formula, because the gap Eg and the densities of states Nc and Nv depend on temperature. Is there a model with just a few levels in which the limit comes out in closed form? And if N scales as V^(−4/3) with the rated voltage V, what exactly is logarithmic in V?

ANSWER

A gap needs two levels, and two levels per site are enough. With S sites per volume and a gap that falls linearly, Eg(T) = E₀ − γT, the limit is

Tᵢ = E₀ / [2k ln(S/N − 1) + γ].

For N ≪ S the quantity linear in ln V is the reciprocal 1/Tᵢ. It rises with V, so Tᵢ falls.

1. The model

Take a crystal with S sites per volume and a macroscopic number of sites in total. Each site has a lower level at energy 0 (the "valence band") and an upper level at energy Eg (the "conduction band"). Each level holds at most one electron, spin is left out, and the electrons are independent.

Without donors there are S electrons per volume, which fill the lower levels at T = 0. Each of the N donors per volume adds one electron and stays behind as a fixed positive charge. Donors are thus taken as fully ionised, and their own level is omitted.

With chemical potential μ, Fermi–Dirac statistics gives the density n of electrons in upper levels and the density p of holes in lower levels:

n = S / [exp((Eg − μ)/kT) + 1]
p = S / [exp(μ/kT) + 1]

Counting electrons gives n + (S − p) = S + N, which is the neutrality condition n − p = N.

2. The intrinsic density

By convention nᵢ is the electron density of the undoped crystal at the same temperature. For N = 0 we have n = p, hence μ = Eg/2 and

nᵢ(T) = S / [exp(Eg/2kT) + 1].

3. The temperature limit

Setting nᵢ = N gives exp(Eg/2kT) = S/N − 1. For N < S/2 the logarithm of the right side is positive, and

Tᵢ = Eg(Tᵢ) / (2kL), with L = ln(S/N − 1).

This is still implicit if the gap moves with temperature. Let the gap be linear around a reference temperature T₀:

Eg(T) = Eg(T₀) − γ(T − T₀) = E₀ − γT, with E₀ = Eg(T₀) + γT₀ and γ ≥ 0.

The occupations at temperature T are evaluated with the gap at that temperature. Then 2kLTᵢ = E₀ − γTᵢ, and solving for Tᵢ gives

Tᵢ = E₀ / (2kL + γ).

There is one such temperature. The ratio Eg/T = E₀/T − γ falls as T rises, so nᵢ increases steadily and crosses N once.

4. Numbers for the 6.5 kV layer

The gap of silicon is 1.12 eV at T₀ = 300 K (compiled value, Wing 2021). Two further parameters are assumed: S = 3 × 10¹⁹ cm⁻³ and γ = 0.3 meV/K. The temperatures below are therefore those of the model.

E₀ = 1.21 eV
L = 14.91
2kL = 2.57 meV/K
Tᵢ = 421.5 K

At this temperature the gap has shrunk to 1.084 eV. Had it stayed at its value at T₀, the limit would be Eg(T₀)/(2kL) = 435.7 K. Gap narrowing lowers the limit, because less energy is then needed per electron–hole pair.

For contrast, at T₀ the model has nᵢ = 1.17 × 10¹⁰ cm⁻³, which is 0.00117 of the doping.

5. What the carriers do at Tᵢ

The condition nᵢ = N refers to the undoped crystal, so the doped layer does not have n = N at Tᵢ. Its densities follow from the two occupation formulas. Eliminating μ gives

[n/(S − n)]·[p/(S − p)] = exp(−Eg/kT).

Write d = N/S and σ = (n + p)/N. Neutrality then gives n = N(σ + 1)/2 and p = N(σ − 1)/2. At Tᵢ the right side equals [d/(1 − d)]², and the equation becomes a quadratic:

(1 − 2d)σ² + 4dσ − (5 − 2d) = 0

Its positive root is

σ = [√(5 − 12d + 8d²) − 2d] / (1 − 2d).

For d → 0 this tends to √5, so

n → N(√5 + 1)/2 = 1.618 N
p → N(√5 − 1)/2 = 0.6180 N.

Here d = 3.33 × 10⁻⁷, and solving the neutrality condition numerically for μ gives n/N = 1.618. At Tᵢ the holes have thus reached more than half the donor density. The layer is no longer one in which the donors alone set the carrier density.

6. A stricter criterion

If you want the holes to stay a small minority, ask for nᵢ = N/10 instead. In the formula for Tᵢ this replaces N by N/10:

T(nᵢ = N/10) = E₀ / [2k ln(10S/N − 1) + γ] = 370.3 K.

For N ≪ S the product law is np = nᵢ², so p(p + N) = N²/100 and

p/N = [√(1 + 4/100) − 1]/2 = 0.00990.

The same formula shows what the assumed S does. S and N enter through the ratio S/N, so doubling S acts like halving N. It moves Tᵢ from 421.5 K to 404.7 K.

7. Where V^(−4/3) comes from

Consider a one-sided abrupt junction whose depletion region ends inside the drift layer. The field falls linearly with distance x from the junction, E(x) = a(W − x), with a = qN/ε, where q is the elementary charge, ε the permittivity and W the depletion width. Assume one effective ionisation coefficient C·E⁷ for electrons and holes, with constant C. Breakdown occurs when its integral over the depletion region reaches 1:

∫₀ᵂ C·E⁷ dx = C·a⁷·W⁸/8 = 1.

This fixes W = [8/(C·a⁷)]^(1/8). The breakdown voltage is the integral of the field:

V_B = aW²/2 = (1/2)·(8/C)^(1/4)·a^(−3/4).

Since a is proportional to N, V_B ∝ N^(−3/4), or N ∝ V_B^(−4/3).

Now take a family of such layers in which the rated voltage V is a fixed fraction of V_B. Anchor the family at your layer, with V₁ = 6.5 kV and N₁ = 10¹³ cm⁻³:

N(V) = N₁·(V₁/V)^(4/3).

8. What is logarithmic

Start from 1/Tᵢ = (2kL + γ)/E₀ and differentiate, with S, E₀ and γ the same for the whole family:

d(1/Tᵢ)/d(ln V) = [8k/(3E₀)] / (1 − N/S).

For N ≪ S the right side is constant, and integration gives

1/Tᵢ(V) = 1/Tᵢ(V₁) + [8k/(3E₀)]·ln(V/V₁).

So 1/Tᵢ is linear in ln V. Solved for the temperature itself:

Tᵢ(V) = Tᵢ(V₁) / [1 + b·ln(V/V₁)], with b = 8k·Tᵢ(V₁)/(3E₀) = 0.0801.

At V₁ the slope is dTᵢ/d(ln V) = −b·Tᵢ(V₁) = −33.7 K per unit of ln V.

9. Comparison with the band formula

The general statement uses bands instead of single levels. For μ inside the gap and several kT away from both band edges, Boltzmann statistics gives

n = Nc·exp(−(Ec − μ)/kT)
p = Nv·exp(−(μ − Ev)/kT),

where Ec and Ev are the band edges and Eg = Ec − Ev. Multiplying the two and setting n = p = nᵢ gives nᵢ = √(Nc·Nv)·exp(−Eg/2kT). With nᵢ = N this is the formula in your question. Two things differ from the two-level model.

First, S/N − 1 becomes S/N. The −1 comes from the rule that a level holds at most one electron, which Boltzmann statistics drops. In the two-level model, dropping it lowers Tᵢ by 8.4 × 10⁻⁶ K.

Second, S becomes √(Nc·Nv), which grows with temperature. For parabolic bands with temperature-independent masses it grows as T^(3/2). Match it to the model at T₀:

√(Nc·Nv) = S·(T/T₀)^(3/2).

This case has a closed form too. Put u = E₀/(2kT) and u₀ = E₀/(2kT₀). The condition nᵢ = N becomes

u^(3/2)·exp(u) = A, with A = (S/N)·u₀^(3/2)·exp(γ/2k).

With the principal branch W₀ of the Lambert function, defined by W₀(z)·exp(W₀(z)) = z, the solution is

u = (3/2)·W₀((2/3)·A^(2/3)), Tᵢ = E₀/(2ku).

For your layer this gives Tᵢ = 410.0 K, below the two-level value of 421.5 K. The reason is the growth of √(Nc·Nv) between T₀ and Tᵢ: more states are available, so nᵢ reaches N earlier.

Here is the family in both versions:

V (kV) | N (cm⁻³) | Tᵢ, two levels (K) | Tᵢ, bands (K)
0.65 | 2.15 × 10¹⁴ | 517 | 490
1.7 | 5.98 × 10¹³ | 472 | 453
3.3 | 2.47 × 10¹³ | 446 | 431
6.5 | 10¹³ | 422 | 410

In the band version the voltage law picks up one factor. Differentiating u + (3/2)·ln u = ln A, with A ∝ 1/N ∝ V^(4/3), gives

d(1/Tᵢ)/d(ln V) = [8k/(3E₀)] · u/(u + 3/2).

For your layer the factor u/(u + 3/2) is 0.919. It depends on u and hence weakly on V, so 1/Tᵢ is no longer strictly linear in ln V. It still rises with V, and the limit still falls. Between 0.65 kV and 6.5 kV, a tenfold increase in rating, the limit drops by 95.3 K in the two-level model and by 80.2 K with bands.